**Zero spin polarization in a single-mode output lead**

The program tests the result $tt^\dagger=(1-|c_0|^2)\,1$ for a time-reversal-symmetric two-terminal conductor whose input channels are all fed equally. Here $t$ is the transmission matrix into the output lead, and $c_0$ is the spin-independent amplitude for reflection back into that lead. An open-lattice Schrödinger equation is solved for a disordered Rashba cavity, without imposing unitarity or time-reversal symmetry on the scattering matrix. The program asserts that both properties hold, that reflection into the single mode is scalar in spin, and that the polarization vanishes at five energies. It also compares the currents with a separate bond-current calculation and tests the algebra symbolically and on random symmetric scattering matrices. Further assertions require nonzero polarization for two exit modes, the reverse direction, a draining third lead, a weak magnetic field and inelastic loss. In the output, individual input modes emit electrons with polarizations from 0.33 to 0.88, yet their spin vectors sum to zero within rounding error.

## Verification by program

```python
"""
Result under test: a time-reversal-symmetric two-terminal conductor whose output
lead R has ONE spin-degenerate mode emits no spin polarization when every incoming
channel of the input lead L is fed equally:  t t^dagger = (1 - |c0|^2) * identity.
S = [[r, t'], [t, r']] is the scattering matrix (L first, R second), r' = c0*identity.
P = Tr(sigma t t^dagger) / Tr(t t^dagger) is the polarization vector.
Model: square lattice, effective mass, Rashba (alpha) and Dresselhaus (beta) coupling,
H_so = alpha (ky sx - kx sy) + beta (kx sx - ky sy), in the cavity only.
Energies are in meV and lengths in nm unless a name says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eig

I2 = np.eye(2, dtype=complex)
SX = np.array([[0, 1], [1, 0]], dtype=complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0 + 0j, -1.0])
PAULI = [SX, SY, SZ]

# Round model parameters in the rough regime of an InAs quantum well
MASS = 0.03            # effective mass / electron mass
ALPHA = 20.0           # Rashba coefficient, meV nm
BETA = 5.0             # Dresselhaus coefficient, meV nm, used in one control
G_FACTOR = -15.0
GAP = 400.0            # band gap, meV, used for the nonparabolicity estimate
CELL = 8.0             # lattice spacing, nm
ENERGY = 12.0          # Fermi energy, meV
DISORDER_MAX = 8.0     # site energies uniform in [-max, max], meV
LX, LY, STUB, EXIT_Y = 24, 20, 4, 3
EXIT_W = 5             # sites across the single-mode exit

MEV = const.e * 1e-3
KIN = const.hbar**2 / (2 * MASS * const.m_e) / MEV * 1e18   # hbar^2/2m, meV nm^2
HOP = KIN / CELL**2
rng = np.random.default_rng(7)
DISORDER = rng.uniform(-DISORDER_MAX, DISORDER_MAX, (LX, LY))


def threshold(mode, width):
    return 2 * HOP * (1 - np.cos(mode * np.pi / (width + 1)))


def hop_blocks(alpha, beta):
    """Spin blocks for a hop by one site in +x and in +y."""
    hx = -HOP * I2 + 1j / (2 * CELL) * (beta * SX - alpha * SY)
    hy = -HOP * I2 + 1j / (2 * CELL) * (alpha * SX - beta * SY)
    return hx, hy


def scatter(energy=ENERGY, exit_w=EXIT_W, alpha=ALPHA, beta=0.0,
            field=0.0, loss=0.0, side=False):
    """Open-lattice solution. field in tesla, loss = hbar/(2 tau) in meV.
    Returns S, channel counts per lead, wavefunctions and the site index."""
    index = {}
    for x in range(LX):
        for y in range(LY):
            index[x, y] = len(index)
    exit_rows = range(EXIT_Y, EXIT_Y + exit_w)
    for x in range(LX, LX + STUB):
        for y in exit_rows:
            index[x, y] = len(index)
    size = 2 * len(index)
    ham = np.zeros((size, size), dtype=complex)
    flux_phase = -const.e * field * (CELL * 1e-9)**2 / const.hbar
    zeeman = 0.5 * G_FACTOR * const.physical_constants['Bohr magneton'][0] * field / MEV
    hx, hy = hop_blocks(alpha, beta)
    for (x, y), i in index.items():
        inside = x < LX
        site = 4 * HOP * I2
        if inside:
            site = site + (DISORDER[x, y] - 1j * loss) * I2 + zeeman * SZ
        ham[2*i:2*i+2, 2*i:2*i+2] = site
        for dx, dy in ((1, 0), (0, 1)):
            j = index.get((x + dx, y + dy))
            if j is None:
                continue
            coupled = inside and x + dx < LX
            block = (hx if dx else hy) if coupled else -HOP * I2
            if dy:
                block = block * np.exp(1j * flux_phase * min(x, LX - 1))
            ham[2*j:2*j+2, 2*i:2*i+2] = block
            ham[2*i:2*i+2, 2*j:2*j+2] = block.conj().T
    leads = [([(0, y) for y in range(LY)], 0.0),
             ([(LX + STUB - 1, y) for y in exit_rows], flux_phase * (LX - 1))]
    if side:
        leads.append(([(x, LY - 1) for x in range(8, 13)], 0.0))
    matrix = energy * np.eye(size) - ham
    columns, counts = [], []
    for sites, phase in leads:
        width = len(sites)
        rows = np.array([index[s] for s in sites])
        place = np.arange(1, width + 1)
        count = 0
        for mode in range(1, width + 1):
            phi = (np.sqrt(2 / (width + 1)) * np.sin(mode * np.pi * place / (width + 1))
                   * np.exp(1j * phase * place))
            cosk = 1 - (energy - threshold(mode, width)) / (2 * HOP)
            if abs(cosk) < 1:
                factor = cosk + 1j * np.sqrt(1 - cosk**2)
            else:
                factor = cosk - np.sign(cosk) * np.sqrt(cosk**2 - 1)
            for s in range(2):
                r = 2 * rows + s
                matrix[np.ix_(r, r)] += HOP * factor * np.outer(phi, phi.conj())
                if abs(cosk) < 1:
                    col = np.zeros(size, dtype=complex)
                    col[r] = np.sqrt(2 * HOP * np.sqrt(1 - cosk**2)) * phi
                    columns.append(col)
                    count += 1
        counts.append(count)
    source = np.array(columns).T
    psi = 1j * np.linalg.solve(matrix, source)
    smat = source.conj().T @ psi - np.eye(source.shape[1])
    return smat, counts, psi, index


def spin_matrix(amplitudes):
    """2x2 spin matrix of outgoing electrons, summed over outgoing modes."""
    a = amplitudes.reshape(-1, 2, amplitudes.shape[1])
    return np.einsum('msc,mrc->sr', a, a.conj())


def spin_vector(rho):
    return np.array([np.trace(s @ rho).real for s in PAULI])


def polarization(rho):
    return spin_vector(rho) / np.trace(rho).real


def forward(result):
    smat, counts = result[0], result[1]
    nl, nr = counts[0], counts[1]
    return smat[nl:nl+nr, :nl]


def forward_pol(**options):
    return polarization(spin_matrix(forward(scatter(**options))))


def bond_currents(result, exit_w):
    """Charge and spin current through one cut of the exit, from wavefunctions."""
    _, counts, psi, index = result
    cuts = []
    for x in (LX + 1, LX + 2):
        rows = [2 * index[x, y] + s for y in range(EXIT_Y, EXIT_Y + exit_w) for s in (0, 1)]
        cuts.append(psi[rows, :counts[0]].reshape(exit_w, 2, counts[0]))
    return np.array([2 * HOP * np.einsum('ysc,sr,yrc->', cuts[0].conj(), op, cuts[1]).imag
                     for op in [I2] + PAULI])


def dual(matrix):
    sig = np.kron(np.eye(matrix.shape[0] // 2), 1j * SY)
    return sig @ matrix.T @ np.linalg.inv(sig)


norm = np.linalg.norm

# Symbolic: every self-dual 2x2 matrix is a multiple of the identity
m11, m12, m21, m22 = sp.symbols('m11 m12 m21 m22')
M = sp.Matrix([[m11, m12], [m21, m22]])
sy = sp.Matrix([[0, -sp.I], [sp.I, 0]])
solution = sp.solve(list(M - sy * M.T * sy), [m11, m12, m21], dict=True)[0]
assert sp.simplify(M.subs(solution) - m22 * sp.eye(2)) == sp.zeros(2)

# Random members of the symmetry class, with one output mode
random_worst = 0.0
for modes_left in (1, 2, 3, 6):
    dim = 2 * (modes_left + 1)
    u, _ = np.linalg.qr(rng.normal(size=(dim, dim)) + 1j * rng.normal(size=(dim, dim)))
    s_random = u @ dual(u)
    assert norm(s_random - dual(s_random)) < 1e-11
    random_worst = max(random_worst, norm(polarization(spin_matrix(s_random[-2:, :-2]))))
assert random_worst < 1e-10

# Main lattice example
main = scatter()
S, (NL, NR), _, _ = main
assert NR == 2 and NL > 2
unitarity = norm(S.conj().T @ S - np.eye(NL + NR))
reversal = norm(S - dual(S))
assert unitarity < 1e-9 and reversal < 1e-9
t_main, r_back = forward(main), S[NL:, NL:]
c0 = np.trace(r_back) / 2
rho_main = t_main @ t_main.conj().T
assert norm(r_back - c0 * I2) < 1e-9
assert norm(rho_main - (1 - abs(c0)**2) * I2) < 1e-9
p_main = norm(polarization(rho_main))
assert p_main < 1e-9
energies = [7.0, 9.0, 12.0, 15.0, 18.0]
p_scan = max(norm(forward_pol(energy=e)) for e in energies)
assert p_scan < 1e-8

# Spin current by a separate road, for one and for two output modes
bond_one = bond_currents(main, EXIT_W)
assert abs(bond_one[0] - np.trace(rho_main).real) < 1e-8
assert norm(bond_one[1:]) < 1e-8
wide = scatter(exit_w=9)
assert wide[1][1] == 4
rho_wide = spin_matrix(forward(wide))
bond_two = bond_currents(wide, 9)
assert abs(bond_two[0] - np.trace(rho_wide).real) < 1e-8
assert norm(bond_two[1:] - spin_vector(rho_wide)) < 1e-8
p_wide = norm(polarization(rho_wide))
p_wide_no_so = norm(forward_pol(exit_w=9, alpha=0.0))
assert p_wide > 1e-3 and p_wide_no_so < 1e-9

# Separate input modes, each with both spins filled equally
mode_rhos = [spin_matrix(t_main[:, 2*n:2*n+2]) for n in range(NL // 2)]
mode_spins = np.array([spin_vector(r) for r in mode_rhos])
assert max(norm(polarization(r)) for r in mode_rhos) > 1e-3
assert norm(mode_spins.sum(axis=0)) < 1e-9

# Reverse direction: from the single-mode lead into the multimode lead
p_reverse = norm(polarization(spin_matrix(S[:NL, NL:])))
assert p_reverse > 1e-3

# Third terminal
S3, (n1, n2, n3), _, _ = scatter(side=True)
rho_left = spin_matrix(S3[n1:n1+n2, :n1])
rho_side = spin_matrix(S3[n1:n1+n2, n1+n2:])
p_side = norm(polarization(rho_left))
assert p_side > 1e-3
assert norm(spin_vector(rho_left + rho_side)) < 1e-9

# Magnetic field: orbital and Zeeman effects in the cavity
p_tiny, p_twice = forward_pol(field=1e-5), forward_pol(field=2e-5)
assert norm(p_tiny) > 1e-8
assert norm(p_twice - 2 * p_tiny) < 0.03 * norm(p_twice)   # weak-field linearity
fields_mT = [1.0, 10.0, 100.0]
p_fields = [norm(forward_pol(field=b * 1e-3)) for b in fields_mT]

# Inelastic loss from the coherent stream
TAU_PS = 100.0
lossy = scatter(loss=const.hbar / (2 * TAU_PS * 1e-12) / MEV)
p_loss = norm(polarization(spin_matrix(forward(lossy))))
lost = 1 - np.sum(abs(lossy[0][:, :NL])**2) / NL
assert lost > 0 and p_loss > 1e-7

# Dresselhaus coupling preserves time reversal
dressel = scatter(beta=BETA)
rho_dressel = spin_matrix(forward(dressel))
p_dressel = norm(polarization(rho_dressel))
assert p_dressel < 1e-9

# Rashba coupling continued into the exit lead: mean spin of its two right-movers
hx, hy = hop_blocks(ALPHA, 0.0)
step = np.kron(np.eye(EXIT_W, k=-1), hy)
slab = 4 * HOP * np.eye(2 * EXIT_W) + step + step.conj().T
V = np.kron(np.eye(EXIT_W), hx)
Z, ONE = np.zeros_like(V), np.eye(2 * EXIT_W)
lam, vec = eig(np.block([[Z, ONE], [-V, ENERGY * ONE - slab]]),
               np.block([[ONE, Z], [Z, V.conj().T]]))
mover_spins = []
for value, column in zip(lam, vec.T):
    if abs(abs(value) - 1) < 1e-7:
        state = column[:2 * EXIT_W] / norm(column[:2 * EXIT_W])
        if 2 * (state.conj() @ V @ state / value).imag > 0:
            mover_spins.append([(state.conj() @ np.kron(np.eye(EXIT_W), s) @ state).real
                                for s in PAULI])
assert len(mover_spins) == 2
lead_spin = norm(np.mean(mover_spins, axis=0))

# Thresholds, temperature and tunnelling of the closed second exit mode
E1, E2 = threshold(1, EXIT_W), threshold(2, EXIT_W)
assert E1 < ENERGY < E2
exit_width_nm = (EXIT_W + 1) * CELL
E1c, E2c = [KIN * (n * np.pi / exit_width_nm)**2 for n in (1, 2)]
p_above = norm(forward_pol(energy=E2 + 3.0))
assert p_above > 1e-4
kappa = np.arccosh(1 + (E2 - ENERGY) / (2 * HOP)) / CELL
EXIT_LENGTH = 100.0
tau_born = const.hbar / (DISORDER_MAX**2 / 3 / (2 * HOP) * MEV)
mobility = const.e * tau_born / (MASS * const.m_e) * 1e4
transmission = np.trace(rho_main).real
conductance = transmission * const.e**2 / const.h * 1e6

print(f"effective mass = {MASS} m_e; Rashba alpha = {ALPHA} meV nm")
print(f"lattice spacing = {CELL} nm; hopping = {HOP:.3f} meV")
print(f"cavity length = {LX*CELL:.0f} nm; input width = {(LY+1)*CELL:.0f} nm")
print(f"exit width = {exit_width_nm:.0f} nm; Fermi energy = {ENERGY} meV")
print(f"site disorder = +/- {DISORDER_MAX} meV")
print(f"2D density (parabolic, no spin-orbit) = {ENERGY/(2*np.pi*KIN)*1e14:.2e} cm^-2")
print(f"Born mobility estimate = {mobility:.2e} cm2/Vs")
print(f"spin precession angle over cavity = {ALPHA*LX*CELL/KIN:.2f} rad")
print(f"exit thresholds, lattice = {E1:.2f}, {E2:.2f} meV")
print(f"exit thresholds, continuum = {E1c:.2f}, {E2c:.2f} meV")
print(f"spin-degenerate modes: input = {NL//2}, exit = {NR//2}")
print(f"unitarity error (norm) = {unitarity:.1e}")
print(f"time-reversal error (norm) = {reversal:.1e}")
print(f"c0 = {c0.real:.5f} {c0.imag:+.5f} i; |c0|^2 = {abs(c0)**2:.5f}")
print(f"t t^dagger diagonal = {rho_main[0,0].real:.5f}, {rho_main[1,1].real:.5f}")
print(f"t t^dagger off-diagonal modulus = {abs(rho_main[0,1]):.1e}")
print(f"total transmission, both spins = {transmission:.5f}")
print(f"conductance at zero temperature = {conductance:.3f} uS")
print(f"|P|, one exit mode = {p_main:.1e}")
print(f"largest |P| at {energies} meV = {p_scan:.1e}")
print(f"largest |P|, random symmetric S = {random_worst:.1e}")
print("input mode: transmission; spin sum x, y, z; |P| of that mode")
for n, (r, v) in enumerate(zip(mode_rhos, mode_spins), 1):
    print(f"  {n}: {np.trace(r).real:.5f}; {v[0]:+.5f}, {v[1]:+.5f}, {v[2]:+.5f};"
          f" {norm(polarization(r)):.4f}")
print(f"norm of spin sum over all input modes = {norm(mode_spins.sum(axis=0)):.1e}")
print(f"|P|, two exit modes (80 nm exit) = {p_wide:.4f}")
print(f"|P|, two exit modes, no spin-orbit = {p_wide_no_so:.1e}")
print(f"|P|, reverse direction into wide lead = {p_reverse:.4f}")
print(f"|P|, draining third lead = {p_side:.4f}")
for b, p in zip(fields_mT, p_fields):
    print(f"|P| in magnetic field {b:.0f} mT = {p:.3e}")
print(f"inelastic time = {TAU_PS:.0f} ps: lost fraction = {lost:.3e}")
print(f"|P| of the surviving coherent stream = {p_loss:.3e}")
print(f"Dresselhaus beta = {BETA} meV nm: |P| = {p_dressel:.1e}")
print(f"  total transmission with Dresselhaus = {np.trace(rho_dressel).real:.5f}")
print(f"mean spin of right-movers, Rashba exit lead on the lattice = {lead_spin:.3e}")
print(f"|P| at 3 meV above second exit threshold = {p_above:.4f}")
for temp in (4.2, 77.0, 300.0):
    weight = 1 / (np.exp((E2 - ENERGY) * MEV / (const.k * temp)) + 1)
    print(f"thermal weight above second lattice threshold, {temp} K = {weight:.2e}")
print(f"second-mode intensity decay length on the lattice = {1/(2*kappa):.2f} nm")
print(f"second-mode leakage factor on the lattice, {EXIT_LENGTH:.0f} nm exit = {np.exp(-2*kappa*EXIT_LENGTH):.1e}")
print(f"nonparabolic mass shift, 2E/gap (gap {GAP:.0f} meV) = {200*ENERGY/GAP:.1f} %")
print("all good")
```

It prints:

```
effective mass = 0.03 m_e; Rashba alpha = 20.0 meV nm
lattice spacing = 8.0 nm; hopping = 19.844 meV
cavity length = 192 nm; input width = 168 nm
exit width = 48 nm; Fermi energy = 12.0 meV
site disorder = +/- 8.0 meV
2D density (parabolic, no spin-orbit) = 1.50e+11 cm^-2
Born mobility estimate = 7.18e+04 cm2/Vs
spin precession angle over cavity = 3.02 rad
exit thresholds, lattice = 5.32, 19.84 meV
exit thresholds, continuum = 5.44, 21.76 meV
spin-degenerate modes: input = 5, exit = 1
unitarity error (norm) = 8.3e-15
time-reversal error (norm) = 1.1e-14
c0 = -0.11239 +0.27668 i; |c0|^2 = 0.08918
t t^dagger diagonal = 0.91082, 0.91082
t t^dagger off-diagonal modulus = 2.7e-16
total transmission, both spins = 1.82163
conductance at zero temperature = 70.571 uS
|P|, one exit mode = 3.1e-16
largest |P| at [7.0, 9.0, 12.0, 15.0, 18.0] meV = 1.5e-15
largest |P|, random symmetric S = 3.2e-16
input mode: transmission; spin sum x, y, z; |P| of that mode
  1: 0.29496; -0.05382, -0.02436, -0.07563; 0.3254
  2: 0.43067; +0.08331, +0.01177, -0.15518; 0.4099
  3: 0.26072; +0.17073, +0.00878, -0.09177; 0.7442
  4: 0.54594; -0.23083, +0.18290, +0.37918; 0.8794
  5: 0.28935; +0.03061, -0.17909, -0.05660; 0.6577
norm of spin sum over all input modes = 5.1e-16
|P|, two exit modes (80 nm exit) = 0.0053
|P|, two exit modes, no spin-orbit = 0.0e+00
|P|, reverse direction into wide lead = 0.0888
|P|, draining third lead = 0.0393
|P| in magnetic field 1 mT = 4.548e-04
|P| in magnetic field 10 mT = 4.513e-03
|P| in magnetic field 100 mT = 1.629e-02
inelastic time = 100 ps: lost fraction = 1.343e-02
|P| of the surviving coherent stream = 7.310e-04
Dresselhaus beta = 5.0 meV nm: |P| = 7.2e-16
  total transmission with Dresselhaus = 1.82188
mean spin of right-movers, Rashba exit lead on the lattice = 3.560e-03
|P| at 3 meV above second exit threshold = 0.0003
thermal weight above second lattice threshold, 4.2 K = 3.87e-10
thermal weight above second lattice threshold, 77.0 K = 2.35e-01
thermal weight above second lattice threshold, 300.0 K = 4.25e-01
second-mode intensity decay length on the lattice = 6.46 nm
second-mode leakage factor on the lattice, 100 nm exit = 1.9e-07
nonparabolic mass shift, 2E/gap (gap 400 meV) = 6.0 %
all good
```
